Perfect correlation with measured band gaps does not establish accuracy

A group choosing materials for a chip wants to know which electronic-structure method to trust for band gaps. It computes the gaps of several semiconductors whose gaps have been measured, plots computed against measured values, and finds that the points lie on a straight line. The correlation coefficient is one. May the group now use the computed gap of silicon to estimate how many carriers silicon holds at room temperature?

It may not, on this evidence. The points can lie perfectly on a line that is the wrong line.

**The counter-example**

Take seven materials with these measured gaps x at room temperature, in eV. They are rough values, rounded to 0.1 eV.

Ge 0.7, Si 1.1, GaAs 1.4, GaP 2.3, 4H-SiC 3.3, GaN 3.4, diamond 5.5

Consider two invented methods; neither represents a named functional. Method H returns half of every measured gap. Method S is wrong by +0.3 eV and −0.3 eV in turn along the list. Their computed gaps y, in eV and in the same order, are

H: 0.35, 0.55, 0.70, 1.15, 1.65, 1.70, 2.75
S: 1.0, 0.8, 1.7, 2.0, 3.6, 3.1, 5.8

Write mean[...] for the average over the N materials of the set, and x̄ and ȳ for the mean measured and mean computed gap. The deviations from the means are

u = x − x̄,  v = y − ȳ,

so that mean[u] = mean[v] = 0. The standard deviations, with divisor N, and the Pearson correlation coefficient are

s_x = √mean[u²],  s_y = √mean[v²],

r = mean[uv]/(s_x s_y).

Both standard deviations must be nonzero, or r is undefined.

For method H, y = x/2 and ȳ = x̄/2, so v = u/2. Hence mean[uv] = s_x²/2 and s_y = s_x/2, and

r = (s_x²/2)/(s_x · s_x/2) = 1.

The factor 1/2 appears once above and once below, and cancels. The errors do not cancel. The error of each gap is y − x = −x/2, which is negative for every material, so the mean absolute error is half the mean gap:

x̄ = (0.7 + 1.1 + 1.4 + 2.3 + 3.3 + 3.4 + 5.5)/7 eV = 2.529 eV,

mean|y − x| = x̄/2 = 1.264 eV.

The largest error is 2.75 eV, for diamond.

Method S has r = 0.9835, which is lower. Yet each of its errors has size 0.3 eV, so its mean absolute error is 0.300 eV, about a quarter of that of H. Choosing the method with the higher r would mean choosing the one with the larger errors.

Method H does have one merit that S lacks. Halving preserves order, so H ranks all 21 pairs of materials correctly. S misorders two pairs: it puts Ge above Si, and 4H-SiC above GaN. If the task were to rank materials by gap, H would be the better choice. The carrier density of silicon needs the gap itself.

**What a coefficient of one does mean**

The correct statement is this. For a set in which neither the measured nor the computed gaps are all equal, r = 1 if and only if all the points lie on one line

y = a + bx with b > 0.

The coefficient leaves a and b free. Perfect accuracy requires a = 0 and b = 1 as well.

First suppose that the points lie on such a line. Averaging gives ȳ = a + bx̄, and subtracting this from y = a + bx gives v = bu. Therefore mean[uv] = b s_x² and s_y = |b| s_x, so

r = b s_x²/(s_x |b| s_x) = b/|b|.

This is +1 for positive b and −1 for negative b. The intercept a dropped out when the means were subtracted, and the size of b dropped out on division by s_y.

For the converse, compare the deviations after dividing each by its own standard deviation:

mean[(v/s_y − u/s_x)²] = mean[v²]/s_y² + mean[u²]/s_x² − 2 mean[uv]/(s_x s_y)
= 1 + 1 − 2r
= 2(1 − r).

If r = 1, the average on the left is zero. An average of squares is zero only when every square is zero, so v/s_y = u/s_x for each material. Restoring the means gives

y = ȳ + (s_y/s_x)(x − x̄).

This is a line with b = s_y/s_x > 0 and a = ȳ − bx̄, which completes the proof.

The same cancellation works for data that do not lie on a line. Replace every computed gap y by c + dy with d > 0. Its deviation becomes dv and its standard deviation becomes d s_y, so r is unchanged, while the errors can be made as large as one likes through c. A high value of r therefore sets no upper limit on the error, whether or not it equals one.

**The errors that correlation cannot see**

The mean squared error can be split so that r appears in one term only. For each material,

y − x = (ȳ − x̄) + (v − u).

On squaring and averaging, the cross term is 2(ȳ − x̄) mean[v − u], which vanishes because the deviations average to zero. What remains is

mean[(y − x)²] = (ȳ − x̄)² + mean[v²] + mean[u²] − 2 mean[uv]
= (ȳ − x̄)² + s_y² + s_x² − 2r s_x s_y.

Since s_y² + s_x² = (s_y − s_x)² + 2s_x s_y, this becomes

mean[(y − x)²] = (ȳ − x̄)² + (s_y − s_x)² + 2s_x s_y(1 − r).

The first term is a common offset, the second a wrong spread of the gaps, and the third the departure of the points from a rising line. When r is positive, that departure is scatter; points exactly on a falling line have no scatter, but r = −1 makes the third term as large as the two spreads allow. Setting r = 1 removes the third and leaves the other two. The terms do not separate the causes completely: scatter about y = x that is uncorrelated with x makes s_y larger than s_x, so it also contributes to the second term.

For method H, ȳ − x̄ = −x̄/2 and s_y − s_x = −s_x/2. With s_x = 1.554 eV, and with unrounded values carried through the arithmetic, the offset term is (2.529/2)² = 1.598 eV² and the spread term is (1.554/2)² = 0.603 eV². Their sum is 2.20 eV², whose square root is the rms error, 1.484 eV. All of this error is invisible to r.

Method S is the opposite case. Its mean signed error is (4 × 0.3 − 3 × 0.3)/7 = 0.043 eV, and the fitted slope of y against x is 1.028, so its offset and its slope are nearly right. Its three terms are 0.002, 0.005 and 0.083 eV², so most of its error is scatter, the kind that r detects.

The split also shows what can be inferred in the other direction. All three terms are nonnegative, since r cannot exceed 1, so the third is no larger than the whole:

1 − r ≤ mean[(y − x)²]/(2s_x s_y).

If the errors are small compared with the spreads of both sets of gaps, r must be close to one. For a set with a wide range of gaps, a high r is thus necessary for accuracy, but it is not sufficient.

For a narrow set it is not even necessary. Take 4H-SiC and GaN alone, with measured gaps 3.3 and 3.4 eV. Two points with different x and different y always define a line of nonzero slope, so r is +1 or −1 whatever the method. S gives 3.6 and 3.1 eV, in the wrong order, and has r = −1 with errors of 0.3 eV. H gives 1.65 and 1.70 eV, and has r = +1 with errors of 1.65 and 1.70 eV.

**A comparison with no calculation at all**

An rms error of 1.484 eV can be judged against a crude yardstick: assign the mean measured gap x̄ to every material. The rms error of this guess is s_x, by the definition of the standard deviation. For halving,

mean[(y − x)²] = mean[x²]/4 = (x̄² + s_x²)/4,

where mean[x²] = x̄² + s_x² because x = x̄ + u and mean[u] = 0. Halving is worse than the guess when

(x̄² + s_x²)/4 > s_x², that is, x̄² > 3s_x², or x̄ > √3 s_x.

For the seven materials √3 s_x = 2.69 eV, slightly above x̄ = 2.529 eV. Method H therefore beats the guess, but narrowly: 1.484 eV against 1.554 eV. Without diamond, the mean gap is 2.033 eV and the standard deviation 1.048 eV, so √3 s_x = 1.82 eV and the inequality is reversed. The rms error of H is now 1.144 eV, worse than the 1.048 eV of the guess, while r is still 1.

The square of r needs the same care. For H, r² = 1 says that some fitted line accounts for all the variation. It does not say that the line y = x does.

**Calibration: what the perfect line is good for**

A method with r = 1 holds usable information. Suppose that measured gaps are to be predicted from computed ones by a line c + dy. The remaining error of each material is

x − c − dy = (x̄ − c − dȳ) + (u − dv).

The cross term again averages to zero, so the mean squared error is

(x̄ − c − dȳ)² + s_x² − 2d r s_x s_y + d² s_y²
= (x̄ − c − dȳ)² + (d s_y − r s_x)² + s_x²(1 − r²).

The second line follows by completing the square in d. Choosing d = r s_x/s_y and c = x̄ − dȳ makes the first two terms zero. The smallest rms error that a linear calibration can reach is therefore

s_x √(1 − r²).

For S this is 1.554 eV × √(1 − 0.9835²) = 0.281 eV, hardly better than the original 0.300 eV, and this figure is measured on the same seven gaps that fixed c and d. If each material is predicted from a line fitted to the other six, the rms error is 0.367 eV, worse than no calibration. For H the smallest rms error is zero. The measured gaps of Si and GaN are enough to find the line:

d = (3.4 − 1.1)/(1.70 − 0.55) = 2,  c = 1.1 eV − 2 × 0.55 eV = 0.

Doubling then gives the other five gaps correctly, including 2 × 2.75 eV = 5.5 eV for diamond. After calibration, H is better than S on this set.

Two conditions limit this success. The calibration takes its slope and intercept from measured gaps, so the accuracy belongs to the method together with those data, not to the method alone. And r describes the materials that entered it. The computed gap of an eighth material does not appear in the formula, so r = 1 for the seven cannot guarantee that the eighth lies on their line. That requires a physical reason for the line, or a test on materials left out of the fit.

**What half a gap does to silicon**

In pure silicon the electron density n equals the hole density p. Let E_c and E_v be the band edges, E_g = E_c − E_v the gap, μ the Fermi level, k Boltzmann's constant, T the temperature, and N_c and N_v the effective densities of states. If μ lies many kT from both edges,

n = N_c exp[−(E_c − μ)/kT],  p = N_v exp[−(μ − E_v)/kT].

In the product np the Fermi level cancels. With n = p = n_i, the intrinsic density, the square root of the product is

n_i = √(N_c N_v) exp(−E_g/2kT).

If a method gives a gap too small by Δ, with T, N_c and N_v held fixed, the predicted density is multiplied by exp(Δ/2kT). For halving, Δ = E_g/2 and the factor is exp(E_g/4kT).

At 300 K, kT = 0.02585 eV. With rough density-of-states masses of 1.1 and 1.0 electron masses, √(N_c N_v) = 2.70 × 10¹⁹ cm⁻³. The reference gap of 1.1 eV gives n_i = 1.55 × 10¹⁰ cm⁻³. For method H,

exp[1.1/(4 × 0.02585)] = exp(10.64) ≈ 4.2 × 10⁴,

so n_i rises to 6.5 × 10¹⁴ cm⁻³. That is 0.65 of a light doping of 10¹⁵ cm⁻³. Lightly doped silicon, whose carriers at room temperature come almost entirely from the dopants, would be predicted to have a sizeable share of thermally generated carriers. With 10¹⁵ cm⁻³ ionized donors, the conditions n − p = 10¹⁵ cm⁻³ and np = n_i² give p = 3.2 × 10¹⁴ cm⁻³, about a third of the doping, against 2.4 × 10⁵ cm⁻³ for the reference gap.

Method S makes the silicon gap 0.3 eV too small. Its factor is exp[0.3/(2 × 0.02585)] ≈ 330, and n_i = 5.1 × 10¹² cm⁻³. This is far better than H, but still poor. To predict n_i within a factor of two, the gap error must stay below 2kT ln 2 = 0.036 eV. Whether a method is accurate enough depends on this kind of requirement, which r does not contain.

**The model beside real materials**

The reference value of n_i has the right order of magnitude for real silicon, roughly 10¹⁰ cm⁻³ at 300 K, but its digits should not be taken as a measurement. A change of 0.05 eV in the gap, the size of its rounding, changes the H factor by 1.6. Working devices can also run hotter than 300 K. At 400 K, with the gap narrowed by a rough 0.03 eV to 1.07 eV, the H factor falls from 4.2 × 10⁴ to 2.35 × 10³, mainly because the gap error is divided by a larger kT. Masses matter less than this rise in temperature: if a method that halved the gap also halved both masses, the factor at 300 K would be 1.5 × 10⁴. The neglect of Fermi–Dirac statistics changes n_i for H by about one part in 10⁵. None of these changes rescues the halved gap.

The measured reference also needs care. Many calculations hold the nuclei still, whereas lattice vibrations lower the measured gaps of these materials. The fair reference for such a calculation is then larger, by rough amounts of 0.1 eV for Ge and Si, 0.2 eV for GaAs, GaP, 4H-SiC and GaN, and 0.4 eV for diamond. With the computed gaps held fixed, the mean absolute error of H grows to 1.464 eV and that of S falls to 0.271 eV. The coefficients become 0.9997 and 0.9851, so r still favours the less accurate method. A smaller mismatch arises if an optical gap, lowered by the binding of electron and hole, is taken for the fundamental gap. A hydrogen-like estimate for diamond, with a rough reduced mass of 0.2 electron masses and relative permittivity 6, gives about 0.08 eV.

Real methods need not err by one common factor. Semilocal density functionals, for instance, generally give Kohn–Sham gaps below the measured ones, by a fraction that varies between materials. A varying fraction need not lower r, since it also occurs on a line with a nonzero intercept. If the points scatter about a line as well, r is below one, but the argument is the same: a value near one leaves offset and slope unexamined.

A useful report therefore gives, beside r, the mean signed error, the mean absolute error, the largest error and the fitted slope. For H these are −1.264 eV, 1.264 eV, 2.75 eV and 0.500; for S they are 0.043 eV, 0.300 eV, 0.30 eV and 1.028. The signed error shows how far the mean computed gap lies from the mean measured one, whether through an offset or a wrong scale. The slope shows whether the computed gaps grow too slowly or too fast with the measured ones, and the absolute errors can be compared with what the application tolerates. The numerical output lists these values for both methods.

Computed results

```
Rough gap, method H, method S (eV):
  Ge       0.7  0.35  1.0
  Si       1.1  0.55  0.8
  GaAs     1.4  0.70  1.7
  GaP      2.3  1.15  2.0
  4H-SiC   3.3  1.65  3.6
  GaN      3.4  1.70  3.1
  diamond  5.5  2.75  5.8
Mean gap: 2.529 eV
Standard deviation of gaps: 1.554 eV
H: r = 1.0000, fitted slope = 0.500
H: mean signed error = -1.264 eV
H: mean absolute error = 1.264 eV
H: rms error = 1.484 eV
H: largest error = 2.75 eV
H: misordered pairs = 0 of 21
S: r = 0.9835, fitted slope = 1.028
S: mean signed error = 0.043 eV
S: mean absolute error = 0.300 eV
S: rms error = 0.300 eV
S: largest error = 0.30 eV
S: misordered pairs = 2 of 21
H: offset part of squared error = 1.598 eV^2
H: spread part of squared error = 0.603 eV^2
S: rms error after best linear calibration = 0.281 eV
No diamond: mean gap = 2.033 eV
No diamond: r of H = 1.0000
No diamond: rms error of H = 1.144 eV
No diamond: rms error of guessing the mean = 1.048 eV
Si inputs: T = 300 K, masses 1.1 and 1.0 m_e (rough)
kT = 0.02585 eV; sqrt(Nc Nv) = 2.70e+19 cm^-3
Si n_i, reference gap: 1.55e+10 cm^-3
Si n_i, method H: 6.47e+14 cm^-3, factor 4.17e+04
Si n_i, method S: 5.14e+12 cm^-3, factor 331
Light doping 1e+15 cm^-3; n_i(H)/doping = 0.65
Rough static-lattice shifts (eV): 0.1 0.1 0.2 0.2 0.2 0.2 0.4
Static reference, H: r = 0.9997, mean abs. error = 1.464 eV
Static reference, S: r = 0.9851, mean abs. error = 0.271 eV
Diamond exciton, mass 0.2 m_e, permittivity 6 (rough): 0.076 eV
Si gap rounding 0.05 eV changes the H factor by x1.62
Degeneracy lowers n_i(H) by a fraction 8.5e-06
H factor if both masses also halve: 1.47e+04
H factor at 400 K, Si gap 1.10 eV: 2.92e+03
H factor at 400 K, Si gap 1.07 eV: 2.35e+03
```
